\section*{Three readings between two graphite layers}

I want to recover the amplitude and the decay constant of an atomic density tail from the way the reduced density gradient vanishes at a contact between two layers of graphite. My model is a promolecular density: a sum of spherical atomic densities, centred on the nuclei and left unchanged by their neighbours. Each atom contributes the same exponential tail,
\begin{equation}
\rho_0(r)=A\,e^{-\zeta r},
\label{eq:tail}
\end{equation}
where $r$ is the distance from its nucleus and the positive constants $A$ and $\zeta$ are the unknowns. The total density $\rho$ counts electrons per volume, so the reduced density gradient
\begin{equation}
s=\frac{|\nabla\rho|}{C\rho^{4/3}},\qquad C=2(3\pi^2)^{1/3}=6.187,
\label{eq:s}
\end{equation}
is a pure number. I order the eigenvalues of the Hessian of $\rho$ as $\lambda_1\le\lambda_2\le\lambda_3$.

For the geometry I take flat honeycomb layers in AB stacking, two to a period $c$. The compiled lattice constants are $a=2.461$~\AA{} (300~K, listed by Wikipedia) and $c=6.7076$~\AA{} (297~K, Lebedeva 2016). I use them together and treat them as free of error. The layer spacing is then $R=c/2=3.354$~\AA, and neighbours within a layer are $b=a/\sqrt3=1.421$~\AA{} apart. In this stacking half of the atoms of a layer face an atom of the next layer directly. I put the origin $P$ midway between two such atoms and the $z$ axis through them, so that the two layers lie at $z=\pm h$ with $h=R/2$.

The point $P$ is a centre of inversion, so $\nabla\rho$ vanishes there. The $z$ axis is a threefold axis, so the Hessian at $P$ is diagonal, with one value $\lambda_\perp$ for $x$ and $y$ and a value $\lambda_\parallel$ for $z$. To first order in the displacement the gradient is $(\lambda_\perp x,\lambda_\perp y,\lambda_\parallel z)$. With $\rho_c$ for the density at $P$, Eq.~\eqref{eq:s} becomes, to the same order,
\begin{equation}
s=\sqrt{\sigma_\perp^2(x^2+y^2)+\sigma_\parallel^2z^2},\qquad
\sigma_{\perp}=\frac{|\lambda_{\perp}|}{C\rho_c^{4/3}},\qquad
\sigma_{\parallel}=\frac{|\lambda_{\parallel}|}{C\rho_c^{4/3}}.
\label{eq:cone}
\end{equation}
Thus $s$ rises linearly from its zero, with slope $\sigma_\parallel$ along the axis and slope $\sigma_\perp$ in the mid-plane.

My data are $\rho_c$ and these two slopes. They are made for the exercise, in the form a density calculation for this geometry would deliver them, and rounded as data are. The errors are independent standard deviations.
\begin{center}
\begin{tabular}{lccc}
reading & value & error & relative error\\
\hline
$\rho_c$ (\AA$^{-3}$) & 0.0452 & 0.0009 & $\varepsilon_\rho=2.0\,\%$\\
$\sigma_\parallel$ (\AA$^{-1}$) & 4.55 & 0.09 & $\varepsilon_\parallel=2.0\,\%$\\
$\sigma_\perp$ (\AA$^{-1}$) & 0.34 & 0.01 & $\varepsilon_\perp=2.9\,\%$
\end{tabular}
\end{center}
Since $s$ carries no sign, I am also given that the density rises from $P$ along the axis and falls from $P$ in the mid-plane. With the abbreviation $k=C\rho_c^{1/3}=2.204$~\AA$^{-1}$, the curvatures are
\begin{equation}
\lambda_1=\lambda_2=\lambda_\perp=-k\rho_c\sigma_\perp,\qquad
\lambda_3=\lambda_\parallel=k\rho_c\sigma_\parallel .
\label{eq:curv}
\end{equation}
The readings give $\lambda_1=-0.0339$~\AA$^{-5}$ and $\lambda_3=0.453$~\AA$^{-5}$.

I propagate errors to first order in the logarithms. For any derived quantity $X$ I write $\varepsilon_X$ for the standard deviation of $\ln X$, which to this order is its relative error. Independence of the readings gives the rule
\begin{equation}
\begin{aligned}
\delta\ln X&=p_1\,\delta\ln\rho_c+p_2\,\delta\ln\sigma_\parallel+p_3\,\delta\ln\sigma_\perp,\\
\varepsilon_X^2&=p_1^2\varepsilon_\rho^2+p_2^2\varepsilon_\parallel^2+p_3^2\varepsilon_\perp^2 ,
\end{aligned}
\label{eq:rule}
\end{equation}
so the work in each case is to find the coefficients $p_1$, $p_2$, $p_3$.

\section*{One tail and two tails}

For a single tail $|\nabla\rho|=\zeta\rho$, and $s$ is a function of the density,
\begin{equation}
s_1(\rho)=\frac{\zeta}{C}\,\rho^{-1/3}.
\label{eq:one}
\end{equation}
It grows without bound as the density falls. In a sum of tails with a common $\zeta$, each gradient has a length equal to $\zeta$ times its own density. The triangle inequality then gives $|\nabla\rho|\le\zeta\rho$, hence $s\le s_1(\rho)$, at every point away from the nuclei.

I also need the Hessian of one tail. If $\mathbf n$ is the unit vector from the nucleus to the field point, the gradient is $-\zeta\rho_0\mathbf n$, and $\partial_\alpha n_\beta=(\delta_{\alpha\beta}-n_\alpha n_\beta)/r$. A second differentiation gives
\begin{equation}
\partial_\alpha\partial_\beta\rho_0=\rho_0\left[\zeta^2n_\alpha n_\beta-\frac{\zeta}{r}\left(\delta_{\alpha\beta}-n_\alpha n_\beta\right)\right].
\label{eq:hess}
\end{equation}
The curvature is $\zeta^2\rho_0$ along the radius and $-\zeta\rho_0/r$ in each direction across it.

Now I keep the two facing atoms, a distance $R$ apart, and drop the rest. At their midpoint the two gradients cancel, so $s=0$, while the densities add to
\begin{equation}
\rho_c=2\rho_0(R/2).
\label{eq:rhoc}
\end{equation}
On the axis between the nuclei $\rho=\rho_c\cosh\zeta z$, so that $|\nabla\rho|=\zeta\sqrt{\rho^2-\rho_c^2}$. In the mid-plane both nuclei are at the distance $r=R/2+\zeta^{-1}\ln(\rho_c/\rho)$. The axial components of their gradients cancel there, and the remainder is $|\nabla\rho|=\zeta\rho\sqrt{1-(R/2r)^2}$. The two branches of $s$ against $\rho$ are therefore
\begin{equation}
\frac{s}{s_1(\rho)}=
\begin{cases}
\sqrt{1-\rho_c^2/\rho^2}, & \text{axis, }\rho\ge\rho_c,\\[1ex]
\sqrt{1-\left[1+\dfrac{2}{\zeta R}\ln\dfrac{\rho_c}{\rho}\right]^{-2}}, & \text{mid-plane, }\rho\le\rho_c .
\end{cases}
\label{eq:trough}
\end{equation}
They form a trough below the single-tail curve and meet at zero for $\rho=\rho_c$.

At the midpoint each atom has $r=R/2$, $\rho_0=\rho_c/2$ and $\mathbf n$ along the axis. Adding two copies of Eq.~\eqref{eq:hess}, I find
\begin{equation}
\lambda_1=\lambda_2=-\frac{2\zeta\rho_c}{R},\qquad
\lambda_3=\zeta^2\rho_c,\qquad
\nabla^2\rho=\zeta\rho_c\left(\zeta-\frac4R\right).
\label{eq:pair}
\end{equation}
The Laplacian of the pair is positive for $R>4/\zeta$ and negative for $R<4/\zeta$.

\section*{First inversion: the isolated pair}

If I leave the distance free, the pair has three parameters for my three readings, and the lattice constant $c$ remains available as a test. Comparison of Eqs.~\eqref{eq:curv} and \eqref{eq:pair} gives $\zeta^2=k\sigma_\parallel$ and $2\zeta/R=k\sigma_\perp$, whose ratio is $\zeta R/2=\sigma_\parallel/\sigma_\perp$. Together with Eq.~\eqref{eq:rhoc} this fixes the pair values, which I mark with the index p:
\begin{equation}
\zeta_{\rm p}=\sqrt{k\sigma_\parallel},\qquad
R_{\rm p}=\frac{2\zeta_{\rm p}}{k\sigma_\perp},\qquad
A_{\rm p}=\frac{\rho_c}{2}\,e^{\sigma_\parallel/\sigma_\perp}.
\label{eq:invpair}
\end{equation}
Because $k$ varies as $\rho_c^{1/3}$, the errors of the first two follow from
\begin{equation}
\begin{aligned}
\delta\ln\zeta_{\rm p}&=\tfrac16\,\delta\ln\rho_c+\tfrac12\,\delta\ln\sigma_\parallel,\\
\delta\ln R_{\rm p}&=-\tfrac16\,\delta\ln\rho_c+\tfrac12\,\delta\ln\sigma_\parallel-\delta\ln\sigma_\perp .
\end{aligned}
\label{eq:errpair}
\end{equation}
I obtain $\zeta_{\rm p}=(3.17\pm0.03)$~\AA$^{-1}$ and $R_{\rm p}=(8.45\pm0.26)$~\AA. This distance is more than twice the layer spacing, and $\ln(R_{\rm p}/R)$ amounts to 30 of its standard deviations. I therefore reject the isolated pair as a description of these readings. For its axial curvature, the density is too flat in the mid-plane to come from two atoms at the distance $c/2$.

\section*{Adding the neighbours in the two layers}

I keep the tail of Eq.~\eqref{eq:tail}, fix $R=c/2$, and add the atoms around the facing pair. Let $\mathbf a_1$ and $\mathbf a_2$ be lattice vectors of length $a$ at an angle $\pi/3$. Measured from the axis, the atoms of the upper layer sit at $i\mathbf a_1+j\mathbf a_2$ and at the same points shifted by $(\mathbf a_1+\mathbf a_2)/3$, with integers $i$ and $j$. Their squared distances from the axis are $mb^2$, where $m=3(i^2+ij+j^2)$ for the first set and $m=3(i^2+ij+j^2+i+j)+1$ for the second. Counting gives shells $m=0,1,3,4,7,9$ with $N_m=1,3,6,3,6,6$ atoms. The lower layer is the inverted image of the upper one and has the same shells. My layer model consists of these six shells in each of the two layers.

I measure lengths in units of $h$ and define
\begin{equation}
t=\zeta h,\qquad q_m=\frac{r_m}{h}=\sqrt{1+\frac{mb^2}{h^2}},
\label{eq:scaled}
\end{equation}
where $r_m$ is the distance from $P$ to an atom of shell $m$. The density at $P$ and the share $w_m$ that each shell contributes to it are
\begin{equation}
\rho_c=2Z(t)\,A,\qquad Z(t)=\sum_m N_m e^{-tq_m},\qquad
w_m=\frac{N_me^{-tq_m}}{Z(t)}.
\label{eq:Z}
\end{equation}
Angle brackets will denote averages over the shells with the weights $w_m$.

For an atom of a shell, $n_z^2=1/q^2$. By the threefold symmetry the mean of $n_x^2$ over the shell is $(q^2-1)/(2q^2)$. Inserting these into Eq.~\eqref{eq:hess} and summing over the atoms, I get
\begin{equation}
\begin{aligned}
\frac{h^2\lambda_\parallel}{\rho_c}&=F(t)=\langle f\rangle, &
f&=\frac{t^2}{q^2}-\frac{t\,(q^2-1)}{q^3},\\
-\frac{h^2\lambda_\perp}{\rho_c}&=G(t)=\langle g\rangle, &
g&=\frac{t\,(q^2+1)}{2q^3}-\frac{t^2(q^2-1)}{2q^2}.
\end{aligned}
\label{eq:FG}
\end{equation}
The shell $m=0$ has $q=1$, $f=t^2$ and $g=t$, which reproduces Eq.~\eqref{eq:pair}. Since $f-2g=t^2-2t/q$, the Laplacian at $P$ is
\begin{equation}
\nabla^2\rho=\zeta\rho_c\left(\zeta-\frac4R\left\langle\frac1q\right\rangle\right).
\label{eq:lap}
\end{equation}
Every $q_m$ is at least 1, so the pair condition $R>4/\zeta$ remains sufficient for a positive Laplacian.

The amplitude has dropped out of $F$ and $G$. I can therefore find $t$ from $\rho_c$ and $\sigma_\parallel$, then find $A$, and keep $\sigma_\perp$ for a test:
\begin{equation}
F(t)=F_{\rm d}\equiv kh^2\sigma_\parallel,\qquad
\zeta=\frac th,\qquad A=\frac{\rho_c}{2Z(t)}.
\label{eq:inv}
\end{equation}
The readings give $F_{\rm d}=28.2$.

\section*{Uniqueness and solution}

Before solving Eq.~\eqref{eq:inv} I show that it has one positive root. For $q>1$ we have $f<t^2$, so $F(t)<t^2$, and any root must exceed $\sqrt{F_{\rm d}}=\zeta_{\rm p}h=5.31$. The pair inversion thus underestimates the decay constant of the layer model. For large $t$ the weight $w_0$ tends to 1 and $F/t^2$ tends to 1, so by continuity a root exists.

From Eq.~\eqref{eq:Z}, $dw_m/dt=-(q_m-\langle q\rangle)w_m$. The derivatives of the two averages are then
\begin{equation}
F'=\langle\partial_tf\rangle-\big\langle(q-\langle q\rangle)f\big\rangle,\qquad
G'=\langle\partial_tg\rangle-\big\langle(q-\langle q\rangle)g\big\rangle,
\label{eq:deriv}
\end{equation}
and the partial derivatives I need are
\begin{equation}
\partial_tf=\frac{2tq-q^2+1}{q^3},\qquad
\partial_qf=\frac{t\,(q^2-2tq-3)}{q^4},\qquad
\partial_tg=\frac{q^2+1}{2q^3}-\frac{t\,(q^2-1)}{q^2}.
\label{eq:partial}
\end{equation}
Suppose that $2t$ exceeds the largest $q$, which is $q_9=2.73$. Then $\partial_tf>0$ and $\partial_qf<0$ over the whole range of $q$. Subtracting the constant $f(\langle q\rangle)$ from $f$ leaves the second average in $F'$ unchanged and turns each of its terms into a product of two factors of opposite sign. That average is therefore not positive, and $F'>0$. Since $2\sqrt{F_{\rm d}}>q_9$, the function $F$ increases throughout the range in which a root can lie, and the root is unique.

Solving numerically, I find $t=5.874$, and from it
\begin{equation}
\zeta=3.50\ \text{\AA}^{-1},\qquad A=5.16\ \text{\AA}^{-3}.
\label{eq:result}
\end{equation}
At this root the shells contribute as follows.
\begin{center}
\begin{tabular}{cccccc}
$m$ & $N_m$ & $q_m$ & $w_m$ (\%) & $w_mf$ & $w_mg$\\
\hline
0 & 1 & 1 & 64.18 & $22.1489$ & $3.7704$\\
1 & 3 & 1.311 & 31.04 & $5.6531$ & $-1.1376$\\
3 & 6 & 1.776 & 4.04 & $0.3505$ & $-0.3878$\\
4 & 3 & 1.968 & 0.65 & $0.0438$ & $-0.0714$\\
7 & 6 & 2.455 & 0.07 & $0.0028$ & $-0.0097$\\
9 & 6 & 2.732 & 0.01 & $0.0004$ & $-0.0020$
\end{tabular}
\end{center}
The last two columns add up to $F=28.20$ and $G=2.162$. The facing pair supplies more than half of the density at $P$. Every other shell has $g<0$: its positive radial curvature has a component in the mid-plane, and this cancels part of the negative transverse curvature of the pair. The density is flatter across the axis as a result, which is the feature that the isolated pair could not reproduce.

With the same $A$ and $\zeta$, a direct sum over four layers of seven by seven unit cells each changes $\rho_c$, $\lambda_\parallel$ and $\lambda_\perp$ by less than one part in a thousand. That is below the relative error of each reading.

\section*{How the errors reach the parameters}

I define the logarithmic slopes $\nu=tF'/F$ and $\mu=tG'/G$. Equation~\eqref{eq:deriv} gives $\nu=2.39$ and $\mu=2.51$ at the root. Varying the first of Eqs.~\eqref{eq:inv} at fixed $h$, I obtain
\begin{equation}
\delta\ln\zeta=\frac1\nu\left(\delta\ln\sigma_\parallel+\tfrac13\,\delta\ln\rho_c\right),\qquad
\varepsilon_\zeta=\frac1\nu\sqrt{\varepsilon_\parallel^2+\tfrac19\varepsilon_\rho^2}.
\label{eq:errz}
\end{equation}
For the amplitude I use $d\ln Z/dt=-\langle q\rangle$, with $\langle q\rangle=1.135$. This gives $\delta\ln A=\delta\ln\rho_c+t\langle q\rangle\,\delta\ln\zeta$. The two terms are correlated, because $\rho_c$ also enters $\zeta$, so I return to the independent readings before adding squares:
\begin{equation}
\delta\ln A=\left(1+\frac K3\right)\delta\ln\rho_c+K\,\delta\ln\sigma_\parallel,\qquad
K=\frac{t\langle q\rangle}{\nu}=2.79.
\label{eq:errA}
\end{equation}
The rule~\eqref{eq:rule} yields $\varepsilon_\zeta=0.87\,\%$ and $\varepsilon_A=6.7\,\%$. An error in the axial slope is reduced by the factor $1/\nu$ in the decay constant and enlarged by the factor $K$ in the amplitude. The enlargement comes from extrapolating the tail back to its nucleus over $t\langle q\rangle=6.67$ decay lengths.

To test the linearisation I solve Eq.~\eqref{eq:inv} again with $\sigma_\parallel$ multiplied by $e^{\varepsilon_\parallel}$ and by $e^{-\varepsilon_\parallel}$. The changes in $\ln A$ are $0.0555$ and $-0.0550$, against $\pm0.0553$ from Eq.~\eqref{eq:errA}.

Both parameters depend on the same two readings. Multiplying Eqs.~\eqref{eq:errz} and \eqref{eq:errA} and averaging gives their covariance,
\begin{equation}
\operatorname{cov}(\ln A,\ln\zeta)=\frac1\nu\left[\frac13\left(1+\frac K3\right)\varepsilon_\rho^2+K\varepsilon_\parallel^2\right].
\label{eq:cov}
\end{equation}
Division by $\varepsilon_A\varepsilon_\zeta$ gives a correlation coefficient of 0.96. A larger amplitude goes with a faster decay, so the two errors partly cancel in the tail itself. With $\bar r=h\langle q\rangle$, the variation of the tail at a fixed distance $r$ is
\begin{equation}
\delta\ln\rho_0(r)=\delta\ln A-\zeta r\,\delta\ln\zeta
=\delta\ln\rho_c+\zeta(\bar r-r)\,\delta\ln\zeta .
\label{eq:errtail}
\end{equation}
By Eq.~\eqref{eq:errz} the covariance of $\ln\rho_c$ and $\ln\zeta$ is $\varepsilon_\rho^2/(3\nu)$. The variance of $\ln\rho_0(r)$ is therefore
\begin{equation}
\varepsilon^2(r)=\varepsilon_\rho^2+\frac{2\zeta(\bar r-r)}{3\nu}\,\varepsilon_\rho^2+\zeta^2(\bar r-r)^2\varepsilon_\zeta^2 .
\label{eq:var}
\end{equation}
This parabola has its minimum at
\begin{equation}
r_*=\bar r+\frac{\varepsilon_\rho^2}{3\nu\zeta\varepsilon_\zeta^2},\qquad
\varepsilon(r_*)=\frac{\varepsilon_\rho\,\varepsilon_\parallel}{\sqrt{\varepsilon_\parallel^2+\varepsilon_\rho^2/9}}.
\label{eq:pivot}
\end{equation}
The readings fix the tail best at $r_*=2.11$~\AA{} from the nucleus. Its value there is $0.00317$~\AA$^{-3}$ with a relative error of $1.9\,\%$, less than a third of the relative error of $A$.

\section*{The test with the transverse slope}

The reading $\sigma_\perp$ has not entered $A$ or $\zeta$. From Eqs.~\eqref{eq:curv} and \eqref{eq:FG} the layer model predicts $G(t)/(kh^2)=0.349$~\AA$^{-1}$ for it, to be compared with the given 0.34~\AA$^{-1}$. The prediction carries the errors of the other two readings, so I propagate all three into the residual
\begin{equation}
\Delta=\ln\frac{kh^2\sigma_\perp}{G(t)}.
\label{eq:res}
\end{equation}
Using $\delta\ln G=\mu\,\delta\ln\zeta$ and Eq.~\eqref{eq:errz}, I find
\begin{equation}
\delta\Delta=\delta\ln\sigma_\perp-\frac\mu\nu\,\delta\ln\sigma_\parallel+\frac13\left(1-\frac\mu\nu\right)\delta\ln\rho_c .
\label{eq:errres}
\end{equation}
Here $\mu/\nu=1.05$ lies within a tenth of 1, so the density reading has the smallest coefficient and the test bears mainly on the ratio of the two slopes. The result is $\Delta=-0.026\pm0.036$, which differs from zero by less than one standard deviation. The layer model accounts for three readings with two parameters.

It also accounts for the distance found in the first inversion. Substituting $k\sigma_\parallel=F/h^2$ and $k\sigma_\perp=G/h^2$ into Eq.~\eqref{eq:invpair} shows that the pair formulas, applied to the density of the layer model, return
\begin{equation}
R_{\rm p}=R\,\frac{\sqrt F}{G}=8.24\ \text{\AA}.
\label{eq:Rapp}
\end{equation}
This lies within one standard deviation of the value I obtained from the readings.

\section*{The contact that the readings describe}

The inferred tail has $\zeta=(3.50\pm0.03)$~\AA$^{-1}$ and $A=(5.16\pm0.35)$~\AA$^{-3}$, with the covariance of Eq.~\eqref{eq:cov}. These are parameters of the model for the made-up readings. They rest on one spherical exponential per atom, six shells in each of two flat AB layers, fixed lattice constants, and independent errors treated to first order.

The threshold distance of Eq.~\eqref{eq:pair} is $4/\zeta=(1.14\pm0.01)$~\AA. The layer spacing exceeds it, so the Laplacian at $P$ is positive, and Eq.~\eqref{eq:lap} gives $0.384$~\AA$^{-5}$. Directly from the readings, Eq.~\eqref{eq:curv} gives $\nabla^2\rho=k\rho_c(\sigma_\parallel-2\sigma_\perp)=0.386$~\AA$^{-5}$.

Finally, a single tail at the density $\rho_c$ would have the reduced gradient $s_1=\zeta/k$. Its error follows from Eq.~\eqref{eq:errz} as
\begin{equation}
\delta\ln s_1=\frac1\nu\,\delta\ln\sigma_\parallel+\frac13\left(\frac1\nu-1\right)\delta\ln\rho_c ,
\label{eq:errs}
\end{equation}
which gives $s_1=1.589\pm0.015$. This is the depth of the trough at $\rho_c$: at that density one tail has $s=s_1$, while at the contact the gradients from the two layers cancel and $s=0$.